\section*{Does superlinear Broyden convergence mean the matrix has found the Jacobian?}

\section*{Question}

I solve self-consistent-field equations with Broyden mixing. Near the end of a run the error falls faster than any fixed factor per iteration. My explanation has been that the Broyden matrix $B_k$ approaches the true Jacobian of the residual, so that the iteration turns into Newton's method.

If that is right, the converged matrix should be useful in itself. I would like to read off its eigenvalues to decide whether the solution is stable, for instance against spin polarization. Does superlinear convergence justify this? If not, what does make the method fast?

\section*{Answer}

It does not justify it. Fast convergence requires $B_k$ to reproduce the action of the Jacobian on the steps actually taken. In other directions $B_k$ may stay wrong, even in the sign of an eigenvalue. Below I derive the condition, then give a two-variable SCF problem in which this happens.

\subsection*{What superlinear convergence requires}

Let $F(x)$ be the output of the SCF map minus its input, and let $F(x_*)=0$. The iteration is
\begin{equation}
 x_{k+1}=x_k+s_k,\qquad B_ks_k=-F_k,\qquad F_k=F(x_k).
\end{equation}
Assume that $F$ is continuously differentiable near $x_*$, that $J_*=F'(x_*)$ is nonsingular, that $x_k\to x_*$, and that no iterate hits $x_*$ after finitely many steps. Write $e_k=x_k-x_*$ and $E_k=B_k-J_*$, and define
\begin{equation}
 q_k=\frac{\|E_ks_k\|}{\|s_k\|}.
\end{equation}
The Dennis--Mor\'e condition is $q_k\to0$. To see what it controls, insert $B_ks_k=-F_k$, then add and subtract $F_{k+1}$:
\begin{align}
 E_ks_k&=-F_k-J_*s_k\nonumber\\
 &=\bigl(F_{k+1}-F_k-J_*s_k\bigr)-F_{k+1}.\label{eq:split}
\end{align}
The bracket equals $\int_0^1[F'(x_k+\tau s_k)-J_*]s_k\,d\tau$. The segment from $x_k$ to $x_{k+1}$ shrinks onto $x_*$ and $F'$ is continuous, so the bracket divided by $\|s_k\|$ tends to zero. Therefore
\begin{equation}
 q_k\to0\quad\Longleftrightarrow\quad \|F_{k+1}\|/\|s_k\|\to0 .
\end{equation}

Residuals can be replaced by errors. Since $F(x)=J_*(x-x_*)+o(\|x-x_*\|)$ and $J_*$ is nonsingular, there are positive constants with $c\|e_k\|\le\|F_k\|\le C\|e_k\|$ close to the root. The condition is thus equivalent to $r_k=\|e_{k+1}\|/\|s_k\|\to0$.

Let $\rho_k=\|e_{k+1}\|/\|e_k\|$; superlinear convergence means $\rho_k\to0$. Because $s_k=e_{k+1}-e_k$, the triangle inequality gives $\|s_k\|\le\|e_k\|+\|e_{k+1}\|$ and $\|s_k\|\ge\|e_k\|-\|e_{k+1}\|$. Once $r_k<1$ in the first case, and $\rho_k<1$ in the second, these yield
\begin{equation}
 \rho_k\le\frac{r_k}{1-r_k},\qquad r_k\le\frac{\rho_k}{1-\rho_k}.
\end{equation}
So superlinear convergence and $q_k\to0$ are equivalent. The limit $B_k\to J_*$ is sufficient, since $q_k\le\|E_k\|$, but nothing in the argument makes it necessary.

\subsection*{How Broyden's update meets the condition}

Broyden's first update, with $y_k=F_{k+1}-F_k$, is
\begin{equation}
 B_{k+1}=B_k+\frac{(y_k-B_ks_k)s_k^T}{s_k^Ts_k}.
\end{equation}
Subtract $J_*$ and write $y_k-B_ks_k=(y_k-J_*s_k)-E_ks_k$. With the projector $P_k=s_ks_k^T/(s_k^Ts_k)$,
\begin{equation}
 E_{k+1}=E_k(I-P_k)+\frac{(y_k-J_*s_k)s_k^T}{s_k^Ts_k}.\label{eq:error}
\end{equation}
The first term removes the error along the latest step and leaves the error in the perpendicular directions. For an affine $F$ the second term vanishes. Splitting each row of $E_k$ into parts parallel and perpendicular to $s_k$ then gives, in the Frobenius norm,
\begin{equation}
 \|E_{k+1}\|_F^2=\|E_k\|_F^2-q_k^2.\label{eq:frob}
\end{equation}
The sum of all $q_k^2$ cannot exceed $\|E_0\|_F^2$. Each step lowers $\|E_k\|_F^2$ by $q_k^2$ only, and nothing forces it to zero. An affine run can end quickly (in two variables, with nonsingular $B_k$, after at most four steps, as shown below), so this identity serves mainly as the model for the nonlinear case.

For a nonlinear $F$, let $F'$ have Lipschitz constant $L$ and let $m_k=\max(\|e_k\|,\|e_{k+1}\|)$. The second term of \eqref{eq:error} has norm at most $Lm_k$. With $\varepsilon_k=\|E_k\|_F>0$ and $\sqrt{1-u}\le1-u/2$,
\begin{equation}
 \varepsilon_{k+1}\le\sqrt{\varepsilon_k^2-q_k^2}+Lm_k
 \le\varepsilon_k-\frac{q_k^2}{2\varepsilon_k}+Lm_k .
\end{equation}
If the errors are summable, as in linear convergence, then $\varepsilon_k\le M=\varepsilon_0+L\sum_jm_j$. Adding the inequalities gives $\sum_kq_k^2\le2M^2$, so $q_k\to0$, while nothing forces $\varepsilon_k\to0$. (If $\varepsilon_k=0$, then $q_k=0$ and that step adds nothing to the sum.) Convergence of the iterates is an assumption here, not a result.

\subsection*{An SCF problem with a block that is never learned}

Take a Hubbard dimer in mean field, with one electron of each spin, hopping $t$, repulsion $U$ and site energies $\pm v/2$. The unknowns are the occupation differences $d_\sigma=n_{1\sigma}-n_{2\sigma}$. An electron feels the density of the opposite spin, $n_{1,2}=(1\pm d)/2$. Apart from a constant, its Hamiltonian is
\begin{equation}
 \begin{pmatrix}h&-t\\-t&-h\end{pmatrix},\qquad h=\frac{v+Ud}{2},
\end{equation}
where $d$ belongs to the opposite spin. The lower eigenvalue is $-R$ with $R=\sqrt{h^2+t^2}$. By the Hellmann--Feynman theorem the new occupation difference is $\partial(-R)/\partial h$, so
\begin{equation}
 g(d)=-\frac hR,\qquad
 F=\begin{pmatrix}g(d_\downarrow)-d_\uparrow\\ g(d_\uparrow)-d_\downarrow\end{pmatrix}.
\end{equation}
Since $dg/dh=-1/R+h^2/R^3=-t^2/R^3$ and $dh/dd=U/2$, we have $g'=-Ut^2/(2R^3)$. At a root with $d_\uparrow=d_\downarrow=d$,
\begin{equation}
 J_*=\begin{pmatrix}-1&g'\\g'&-1\end{pmatrix},\qquad
 \lambda_c=-1+g',\qquad \lambda_s=-1-g'.
\end{equation}
The charge eigenvalue $\lambda_c$ belongs to $(1,1)$ and the spin eigenvalue $\lambda_s$ to $(1,-1)$.

Choose $t=1$, $U=4t$, $v=2t$. The root is $d=-0.3270$, so $h=(2-4\times0.3270)t/2=0.346\,t$ and
\begin{equation}
 g'=-\frac{2}{(1+0.346^2)^{3/2}}=-1.688,\quad
 \lambda_c=-2.688,\quad \lambda_s=+0.688 .
\end{equation}

Start from $d_\uparrow=d_\downarrow=0$ with $B_0=-I/\alpha$, $\alpha=0.3$. The first step is then linear mixing, $s_0=\alpha F_0$. Suppose that at some iteration $x_k$ is spin-symmetric and $B_k$ is diagonal in the charge and spin directions. Then $F_k$, $s_k$ and $y_k$ all lie along $(1,1)$, and the update changes the charge eigenvalue $b_k$ alone. By induction this holds throughout the run. The spin eigenvalue stays at $-1/\alpha=-3.333$, while the true one is $+0.688$. The difference has magnitude $4.021$ and never decreases.

In the charge channel, with $f(d)=g(d)-d$, the update gives
\begin{equation}
 b_{k+1}=\frac{f(d_{k+1})-f(d_k)}{d_{k+1}-d_k},
\end{equation}
which is the secant method. Let $\eta_k=d_k-d$ be the scalar error. Taylor expansion about the root gives $f(d_k)/\eta_k=f'+\tfrac12f''\eta_k+\dots$ and $b_k=f'+\tfrac12f''(\eta_k+\eta_{k-1})+\dots$. To leading order,
\begin{equation}
 \eta_{k+1}=\eta_k\,\frac{b_k-f(d_k)/\eta_k}{b_k}
 \simeq\frac{f''}{2f'}\,\eta_k\eta_{k-1}.
\end{equation}
The ratio $\eta_{k+1}/\eta_k$ is proportional to $\eta_{k-1}$ and tends to zero. Here $f'=\lambda_c$ and $f''=3U^2t^2h/(4R^5)$, which gives $f''/(2f')=-0.5822$; the run gives the same value.

\begin{center}
\begin{tabular}{cccc}
$k$ & $\|e_k\|$ & $q_k$ & $\|E_k\|_2$\\
0 & $4.6\times10^{-1}$ & $6.5\times10^{-1}$ & 4.021\\
2 & $4.2\times10^{-2}$ & $1.4\times10^{-1}$ & 4.021\\
4 & $5.2\times10^{-5}$ & $3.5\times10^{-3}$ & 4.021\\
6 & $1.4\times10^{-12}$ & $7.4\times10^{-8}$ & 4.021\\
8 & $2.3\times10^{-32}$ & $4.3\times10^{-20}$ & 4.021
\end{tabular}
\end{center}

The calculation used 100-digit arithmetic so that the asymptotic law is visible. The quotient $q_k=|b_k-\lambda_c|$ vanishes because it sees the charge eigenvalue alone. The spectral norm $\|E_k\|_2$ is set by the spin block.

Two controls separate the roles of the blocks. Replacing the initial spin eigenvalue by $-50$ changes no iterate by more than $2\times10^{-101}$, the rounding level of the arithmetic. Keeping $B=-I/\alpha$ fixed instead leaves the quotient at $|-3.333+2.688|=0.645$. The ratio of successive errors, $0.351$ in the first step, then approaches the constant $|1+\alpha\lambda_c|=|1-0.3\times2.688|=0.194$, which is linear convergence. This holds within the symmetric channel only: with fixed mixing a small spin asymmetry grows by the factor $1+\alpha\lambda_s=1.206$ per step.

\subsection*{Why the converged matrix misjudges stability}

For a real orbital $(\cos a,\sin a)$ with $0\le a\le\pi/2$, we have $d=\cos2a$ and hopping energy $-t\sin2a=-t\sqrt{1-d^2}$. The interaction is $U\sum_in_{i\uparrow}n_{i\downarrow}=U(1+d_\uparrow d_\downarrow)/2$. The mean-field energy is therefore
\begin{equation}
 \mathcal E=\sum_\sigma\Bigl(-t\sqrt{1-d_\sigma^2}+\frac v2d_\sigma\Bigr)
 +\frac U2(1+d_\uparrow d_\downarrow).
\end{equation}
Its second derivatives at the symmetric root are $K=t/(1-d^2)^{3/2}$ on the diagonal and $U/2$ off it. The curvature in the normalized spin direction is $K-U/2$. At the root $d=-h/R$, so $1-d^2=t^2/R^2$, $K=R^3/t^2$ and $U/2=-g'K$. Hence
\begin{equation}
 K-\frac U2=K(1+g')=-K\lambda_s .
\end{equation}
A positive $\lambda_s$ means an unstable spin channel. Here $K=1.185\,t$, and the curvature is $-1.185\times0.688\,t=-0.815\,t$. The charge curvature, $-K\lambda_c=3.185\,t$, is positive, so the converged state is a saddle point. Its energy is $-0.330\,t$. Minimization from a spin-polarized start finds a solution at $-0.618\,t$, with $d_\uparrow=-0.916$ and $d_\downarrow=0.639$.

Reading $\lambda_s$ from the converged Broyden matrix would give $-3.333$ and the verdict ``stable''. That number is the input $-1/\alpha$, not information about the dimer. The wrong sign survives only if the steps do not sample the spin channel appreciably before the run stops. From $d_\uparrow=10^{-8}$, $d_\downarrow=0$ the run reaches the same saddle in eight steps (residual below $10^{-10}$), and the final matrix has eigenvalues $-2.688$ and $+0.688$.

The wrong block also matters if the matrix is reused after a spin displacement $\delta(1,-1)$. To first order $F=\lambda_s\delta(1,-1)$, and the correction $-B^{-1}F=\alpha F$ changes the displacement to $(1+\alpha\lambda_s)\delta=1.206\,\delta$. The state moves away from the root. The true Jacobian would cancel the displacement to this order.

\subsection*{Is symmetry essential?}

Not for a large matrix error, and exact symmetry is not essential for the wrong sign either. If the initial spin asymmetry is far below the stopping tolerance, the run can stop before its steps sample the spin channel appreciably, and the spin eigenvalue of $B_k$ then stays near $-1/\alpha$. An affine run of the dimer that goes through all four steps to exact termination does get the signs right, as shown below. Consider an affine problem in two variables with a start outside any symmetry channel. Assume that all $B_k$ are nonsingular and that the run has not ended before the fourth step. Let $p_k$ be a unit vector perpendicular to $s_k$, so that $I-P_k=p_kp_k^T$. With $w=E_0p_0$, equation \eqref{eq:error} gives
\begin{align}
 E_1&=w\,p_0^T,\nonumber\\
 E_2&=w\,(p_0^Tp_1)\,p_1^T,\nonumber\\
 E_3&=w\,(p_0^Tp_1)(p_1^Tp_2)\,p_2^T .
\end{align}
In a plane, $|p_j^Tp_k|$ equals $|\cos\theta_{jk}|$, where $\theta_{jk}$ is the angle between $s_j$ and $s_k$.

For affine $F$ the bracket in \eqref{eq:split} is zero, so $F_{k+1}=-E_ks_k$. Both $F_2$ and $F_3$ are therefore parallel to $w$. The update ensures $B_3s_2=y_2=F_3-F_2$, which is also parallel to $w$ and is nonzero because $y_2=J_*s_2$. Hence $s_3=-B_3^{-1}F_3$ is parallel to $s_2$. Then $E_3s_3=0$, so $F_4=0$ and $E_4=E_3$. The solution has been reached, with matrix error
\begin{equation}
 \|E_4\|_2=\|E_1\|_2\,|\cos\theta_{01}\cos\theta_{12}| .
\end{equation}
If $E_1\ne0$, this vanishes only when two consecutive steps among the first three are orthogonal.

For the dimer's $J_*$, with $d_\uparrow$ displaced by $0.001$ from the root, the result is $3.899\times0.7247\times0.8528=2.410$. This is comparable with $\|J_*\|_2=2.688$. The squared Frobenius error falls from $16.587$ by $\sum q_k^2=10.781$ to $5.806$, as \eqref{eq:frob} requires.

The error has a special form, however. Write $E_3=c\,w\,p_2^T$. Since $J_*s_2=y_2$ is parallel to $w$, the vector $J_*^{-1}w$ is parallel to $s_2$ and $p_2^TJ_*^{-1}w=0$. Hence $\det B_4=\det J_*\,(1+c\,p_2^TJ_*^{-1}w)=\det J_*$. For the dimer $\det J_*<0$, so $B_4$ has one positive and one negative eigenvalue: $+0.663$ and $-2.788$, against the true $+0.688$ and $-2.688$. In this two-variable run the matrix is wrong but the stability verdict is right.

The full nonlinear dimer from the same start reaches an error of $6.0\times10^{-12}$ after eight steps, with matrix error $2.294$. Its quotients are not monotonic: they drop to $0.0035$, return to about $0.5$, and then fall to $0.0005$. This finite run shows that a wrong matrix can accompany a tightly converged solution without exact symmetry, although its eigenvalues, $+0.664$ and $-2.784$, have the correct signs. It does not determine the limit of $B_k$ in an infinite run.

\subsection*{When the belief is true}

With one variable there is one direction, $q_k=|B_k-J_*|$, and superlinear convergence does imply $B_k\to J_*$. With $N$ variables superlinear convergence alone is not enough, but an additional condition on the steps is sufficient. Under the Lipschitz and summability assumptions above, \eqref{eq:error} gives $\|E_{k+1}-E_k\|_2\le q_k+Lm_k\to0$. Over a window of $N$ steps the matrix then hardly changes, and $E_k$ acting on each unit step in the window tends to zero. Collect these unit steps as the columns of $S_k$. If the smallest singular value of $S_k$ stays above some $\sigma>0$, then
\begin{equation}
 \|E_k\|_2\le\frac{\|E_kS_k\|_2}{\sigma}\to0 .
\end{equation}
It is therefore sufficient that the steps keep exploring all $N$ directions, with none becoming nearly dependent on the others. The condition is not necessary: had the symmetric dimer run started with the exact spin eigenvalue in $B_0$, then $B_k\to J_*$ would hold with every step along $(1,1)$. The spin information would then come from $B_0$, not from the run.

An SCF run with fewer iterations than variables cannot explore all directions. Every step of Broyden's first update has the form $u_is_i^T$, so any vector $z$ perpendicular to all previous steps satisfies
\begin{equation}
 B_kz=B_0z .
\end{equation}
The same holds for the multisecant matrix $B=B_0+(Y-B_0S)(S^TS)^{-1}S^T$, where the columns of $S$ are independent steps and those of $Y$ the matching residual changes. It satisfies $BS=Y$, but $S^Tz=0$ again gives $Bz=B_0z$. In those directions the matrix returns the initial guess. Broyden's second method and its multisecant form update $B^{-1}$ by terms $v_iy_i^T$ instead; there $B_k^{-1}z=B_0^{-1}z$ for $z$ perpendicular to all residual changes $y_i$, so the unexplored directions differ but the conclusion is the same.

To decide stability, probe the residual itself: displace the converged solution by a small $\delta z$ in the direction of interest and form $[F(x_*+\delta z)-F(x_*)]/\delta\simeq J_*z$. One probe gives an eigenvalue only if $z$ is an eigenvector of $J_*$, as symmetry ensures for $(1,-1)$ in the dimer. Otherwise several independent probes are needed, and the matrix they build on a subspace has eigenvalues of $J_*$ when $J_*$ maps that subspace into itself. Without this property even the sign can be wrong: the $2\times2$ matrix with diagonal entries $-1$, upper off-diagonal entry $4$ and lower entry $0$ has both eigenvalues equal to $-1$, yet its projection on $z=(1,1)/\sqrt2$ is $(-1+4-1)/2=+1$. The link between the sign of an eigenvalue and the energy curvature was derived above for the dimer only, so the energy Hessian is the more direct test. In the dimer, a probe along $(1,-1)$ reveals the positive eigenvalue that the symmetric run never sampled. The numerical check checks the dimer formulas, the table and the quoted matrix errors numerically.

\section*{Numbers as computed}
\begin{verbatim}
t=1.0, U=4.0, v=2.0 (unit t); alpha=0.3
root d=-0.32699283, h=0.346014 t, g'=-1.687961
J eigenvalues: charge=-2.687961, spin=0.687961
B initial eigenvalue=-3.333333; B final spin=-3.333333
Symmetric: k, error norm, quotient, matrix error (dimensionless)
 0 4.624e-01 6.454e-01 4.021294
 1 1.624e-01 7.067e-01 4.021294
 2 4.229e-02 1.421e-01 4.021294
 3 3.114e-03 4.205e-02 4.021294
 4 5.190e-05 3.510e-03 4.021294
 5 6.675e-08 5.736e-05 4.021294
 6 1.426e-12 7.386e-08 4.021294
 7 3.919e-20 1.578e-12 4.021294
 8 2.301e-32 4.337e-20 4.021294
final k=9, error=3.712e-52, matrix error=4.021294
secant constant: measured=-0.58216094, formula=-0.58216094
altered spin block=-50.0; largest iterate change=1.52e-101
fixed B: error factor=0.193612, quotient=0.645372
tilted start: d_up displacement=0.0010
Affine: k, error norm, quotient, matrix error (dimensionless)
 0 1.000e-03 1.177e+00 4.021294
 1 8.640e-04 2.687e+00 3.899006
 2 1.090e-03 1.476e+00 2.825711
 3 2.043e-03 2.033e-99 2.409636
final k=4, error=5.051e-102, matrix error=2.409636
affine cosines: 01=0.724726, 12=0.852754, 23=1.000000
affine final matrix error from cosines=2.409636
Frobenius squares: initial=16.587313, final=5.806346, quotient sum=10.780968
Nonlinear tilted: k, error norm, quotient, matrix error (dimensionless)
 0 1.000e-03 1.176e+00 4.021294
 1 8.637e-04 2.686e+00 3.899402
 2 1.089e-03 1.479e+00 2.827110
 3 2.038e-03 3.456e-03 2.409456
 4 1.259e-06 5.284e-01 2.409456
 5 3.196e-06 5.137e-01 2.350808
 6 1.365e-06 4.472e-03 2.294004
 7 8.811e-09 4.696e-04 2.294000
final k=8, error=6.004e-12, matrix error=2.294000
Lipschitz constant of J=3.434600 (dimensionless)
spin kick=1.0e-06; factor with final B=1.206388, with J=2.04e-12
energy Hessian: charge=3.18486 t, spin=-0.81514 t
energies: symmetric=-0.330191 t, broken-spin=-0.618034 t
broken-spin d_up=-0.915698, d_down=0.639305
\end{verbatim}
